# Trap Imprint in a Ferroelectric Capacitor under Rapid Polarity Alternation

A ferroelectric film of thickness $d_f$ and a thin dielectric interlayer of thickness $d_i$ lie between two metal electrodes. Their common interface holds $N$ electron traps per area. When the polarization is held in one direction, the traps slowly adjust their charge, and the hysteresis loop shifts along the voltage axis. This shift is the imprint, as far as these traps produce it; other causes in real films, such as moving ionic defects, are not part of the model. The problem is to find it when the stored polarity is reversed again and again, with unequal holding times.

The positive direction, called up, points from the film to the interlayer. Voltage, fields and polarization $P$ are counted positive in this direction. At zero applied voltage $P=\pm P_r$, with $P_r$ the remanent polarization. Write pulses are so short that they only reverse $P$. Let $f$ be the filled fraction of the traps and

$$m=2f-1,$$

so that $m=1$ means all filled and $m=-1$ all empty. The interface is taken to be neutral at half filling. The trap charge per area is then

$$\sigma=-eN\left(f-\tfrac12\right)=-\tfrac12 eN\,m .$$

## (a) How far does the polarization shift the trap level?

Find the voltage across the interlayer, and from it the shift of the trap level relative to the electrode next to the interlayer.

**Solution.** Let $V_f=E_fd_f$ and $V_i=E_id_i$ be the voltages across film and interlayer. They add up to the applied voltage, $V=V_f+V_i$. Gauss's law says that the electric displacement jumps by the free charge at the interface:

$$\varepsilon_0\varepsilon_iE_i-(\varepsilon_0\varepsilon_fE_f+P)=\sigma .$$

With the capacitances per area $C_f=\varepsilon_0\varepsilon_f/d_f$ and $C_i=\varepsilon_0\varepsilon_i/d_i$ this becomes $C_iV_i-C_fV_f-P=\sigma$. Inserting $V_f=V-V_i$ and collecting $V_i$ gives

$$V_i=\frac{P+\sigma+C_fV}{C_i+C_f}. \tag{1}$$

At rest $V=0$. For up polarization $V_i>0$: the field in the interlayer points toward the electrode, so the interface is at the higher potential. An electron there has its energy lowered by $eV_i$, and filling is favoured. Down polarization raises the level and favours emptying. If the small trap charge is left out of the level shift, the shifts are equal and opposite, with magnitude

$$eV_0=\frac{eP_r}{C_i+C_f}.$$

## (b) What rate equation do the traps obey?

Suppose that a trap is normally closed to electron exchange. A thermally activated rearrangement of its surroundings opens it briefly, at a rate $1/\tau$ that does not depend on the polarity. While open, it reaches equilibrium with the nearby electrode. Without polarization its level coincides with the Fermi level. Derive the equation for $m$.

**Solution.** In a short time $dt$ a fraction $dt/\tau$ of the traps opens and takes the equilibrium filling $f_{eq}$. The rest keep their filling:

$$f(t+dt)=\left(1-\frac{dt}{\tau}\right)f(t)+\frac{dt}{\tau}f_{eq}
\quad\Rightarrow\quad \frac{df}{dt}=\frac{f_{eq}-f}{\tau}.$$

An empty trap has statistical weight 1. A filled one has weight $e^{\pm u}$ for up and down polarization, where $u=eV_0/kT$. Spin degeneracy is left out here. Hence

$$2f_{eq}-1=\frac{2e^{\pm u}}{1+e^{\pm u}}-1=\frac{e^{\pm u}-1}{e^{\pm u}+1}=\pm\tanh\frac u2 .$$

Multiplying the rate equation by 2 and using $m=2f-1$, we obtain

$$\frac{dm}{dt}=\frac{s(t)A-m}{\tau},\qquad A=\tanh\frac u2, \tag{2}$$

with $s=+1$ for up and $s=-1$ for down. The two polarities have opposite targets and the same relaxation time. The opposite targets come from the alignment of the level. The common $\tau$ comes from the assumption that opening is the slow step and is indifferent to the polarity.

## (c) What is the mean filling in periodic operation?

The polarization is up for a fraction $D$ of each period $T$ and down for the remaining $1-D$. Find the mean of $m$ over a period once the motion repeats itself.

**Solution.** First, the motion does come to repeat itself. The difference $\delta$ of two solutions of (2) obeys $d\delta/dt=-\delta/\tau$, because the driving term cancels. It shrinks by $e^{-T/\tau}$ in every period, so all initial states approach the same periodic motion.

Now integrate (2) over one period of that motion. The left side gives $m(T)-m(0)=0$. Therefore

$$0=\frac1\tau\left[A\int_0^Ts\,dt-\int_0^Tm\,dt\right].$$

The first integral is $DT-(1-D)T=(2D-1)T$. Dividing by $T$, we find

$$\langle m\rangle=A(2D-1). \tag{3}$$

No assumption about $T/\tau$ was used. Rapid alternation is not needed for the mean.

## (d) When is the filling steady as well?

Find the highest and lowest values of $m$ in the periodic motion, and a bound on their difference.

**Solution.** During the up interval $m$ rises toward $A$, and during the down interval it falls toward $-A$. The extremes $m_h$ and $m_l$ therefore occur at the reversals. With $a=DT/\tau$, $b=(1-D)T/\tau$, $x=e^{-a}$ and $y=e^{-b}$, the two exponential relaxations read

$$m_h=A-(A-m_l)x,\qquad m_l=-A+(A+m_h)y .$$

The second equation gives $A-m_l=2A-(A+m_h)y$. Inserted in the first, it yields

$$m_h(1-xy)=A(1-2x+xy)
\quad\Rightarrow\quad m_h=A\left[1-\frac{2x(1-y)}{1-xy}\right].$$

Then $A+m_h=2A(1-x)/(1-xy)$, and so

$$m_l=A\left[-1+\frac{2y(1-x)}{1-xy}\right].$$

In the difference, the terms over the common denominator combine as $2(1-xy)-2x(1-y)-2y(1-x)=2(1-x)(1-y)$. The ripple is

$$\Delta m=m_h-m_l=\frac{2A(1-x)(1-y)}{1-xy}.$$

To bound it, take the reciprocal of the fraction. Since $1-xy=(1-x)+(1-y)-(1-x)(1-y)$,

$$\frac{1-xy}{(1-x)(1-y)}=\frac1{1-x}+\frac1{1-y}-1 .$$

Moreover $1/(1-e^{-a})=\frac12[1+\coth(a/2)]$, and likewise for $b$. Hence

$$\Delta m=\frac{4A}{\coth(a/2)+\coth(b/2)} . \tag{4}$$

For $z>0$ the slope of $\tanh z$ is at most 1, so $\tanh z\le z$ and $\coth z\ge1/z$. It follows that

$$\Delta m\le\frac{4A}{2/a+2/b}=\frac{2Aab}{a+b}=2A\,D(1-D)\frac T\tau. \tag{5}$$

The mean lies between the extremes, so $m$ never departs from (3) by more than $\Delta m$. For $T\ll\tau$ the filling is thus steady:

$$m\simeq A(2D-1)\quad\text{at every instant.}$$

In the opposite limit $T\gg\tau$, with $D$ not close to 0 or 1, both hyperbolic cotangents tend to 1 and $\Delta m\to2A$. The traps then follow each reversal fully. The mean is still (3), but a measurement finds a value near $+A$ or $-A$ at most instants.

## (e) What imprint does a loop measurement show?

The loop is traced in a time much shorter than $\tau$, so the trap charge is frozen. The film is idealized as having $P=\pm P_r$ and switching when $E_f$ reaches $\pm E_c$, with $E_c$ the coercive field. Find the centre of the loop.

**Solution.** From (1), the voltage across the film is

$$E_fd_f=V-V_i=\frac{C_iV-P-\sigma}{C_i+C_f}.$$

Solving for the applied voltage gives

$$V=\left(1+\frac{C_f}{C_i}\right)d_fE_f+\frac{P+\sigma}{C_i}.$$

Upward switching starts from $P=-P_r$ and occurs at $E_f=+E_c$. Downward switching starts from $P=+P_r$ and occurs at $E_f=-E_c$:

$$V_\pm=\pm\left[\left(1+\frac{C_f}{C_i}\right)d_fE_c-\frac{P_r}{C_i}\right]+\frac{\sigma}{C_i}.$$

In the half-sum the bracket cancels. With $\sigma=-eNm/2$ and the steady filling from (d),

$$V_{imp}=\frac{V_++V_-}2=\frac{\sigma}{C_i}=-\frac{eNA}{2C_i}(2D-1). \tag{6}$$

The steady imprint is proportional to twice the duty fraction minus one. It vanishes for equal holding times and has its largest magnitude, $eNA/2C_i$, under a permanent hold. For $D>\frac12$ it is negative: a smaller positive voltage writes the up state, and a larger negative one is needed to remove it. The polarity that was held longer is favoured.

## (f) What if the two polarities are not mirror images?

Treat first unequal targets with a common $\tau$, then unequal rates with opposite targets.

**Solution.** Let the targets be $t_+$ and $t_-$. The integration in (c) now gives, for every period,

$$\langle m\rangle=Dt_++(1-D)t_-=\frac{t_++t_-}2+(2D-1)\frac{t_+-t_-}2 .$$

The dependence on $D$ remains linear, but an offset appears that balanced holding does not remove.

Now let the targets be $\pm A$ and the rates $k_+$ and $k_-$. If $T$ is much shorter than both relaxation times, $m$ hardly changes within a period and can be treated as constant in the balance:

$$0=Dk_+(A-m)+(1-D)k_-(-A-m),$$

$$m=A\,\frac{Dk_+-(1-D)k_-}{Dk_++(1-D)k_-}. \tag{7}$$

For $k_+=k_-$ this returns to the earlier result. For $k_+=2k_-$ and $D=\frac12$ it gives $m=A/3$, so equal holding times leave an imprint. The faster process has more weight than its share of the time. If $T$ is instead much longer than both relaxation times, $m$ sits at its target for almost the whole of each interval, and the mean returns to $A(2D-1)$. Unequal rates therefore alter the mean under rapid alternation and not in the slow limit.

## (g) How large is the imprint in a hafnia capacitor?

Take a hafnium-zirconium-oxide film between titanium nitride electrodes, with a thin interlayer like titanium oxide, at 85 °C. The material parameters are rough typical values or round model choices:

- film: 10 nm, $\varepsilon_f=30$, $P_r=20$ µC/cm², $E_c=1$ MV/cm;
- interlayer: 0.5 nm, $\varepsilon_i=40$;
- traps: $N=2\times10^{13}$ cm⁻², opening barrier 1.1 eV, attempt rate $10^{13}$ s⁻¹;
- operation: $T=1$ s, $D=0.75$.

**Solution.** The capacitances are $C_f=2.656$ and $C_i=70.83$ µF/cm². The level shift follows from

$$V_0=\frac{20\ \text{µC/cm}^2}{73.49\ \text{µF/cm}^2}=0.272\ \text{V}.$$

With $kT/e=30.86$ mV this is $u=8.82$, and $A=\tanh(4.41)=0.9997$. The traps are almost completely filled or emptied in a long hold.

The relaxation time is

$$\tau=10^{-13}\ \text{s}\times\exp\left(\frac{1.1}{0.03086}\right)\approx300\ \text{s}.$$

Thus $T/\tau=0.0033$, and alternation is rapid. The filling is $m=0.9997\times0.5\approx0.500$, with a ripple of $2\times0.75\times0.25\times0.0033\approx0.0012$.

A complete change from half filling to full filling carries $eN/2=1.602$ µC/cm². Therefore

$$V_{imp}=-\frac{1.602}{70.83}\ \text{V}\times0.500=-11.3\ \text{mV}.$$

A permanent up hold gives $-22.6$ mV, and $D=0.25$ gives $+11.3$ mV. The switching voltages at $D=0.75$ are $+0.744$ and $-0.766$ V. Their half-sum is the same $-11.3$ mV, about 1.5% of their half-difference. These are the voltages at which reversal starts. A film that reverses domain by domain passes $P=0$ at $\pm(1+C_f/C_i)d_fE_c+\sigma/C_i$, that is at $+1.026$ and $-1.049$ V. The centre is the same, and it is then 1.1% of the half-width. A loop lasting 1 ms takes $3\times10^{-6}$ of $\tau$, so the charge is frozen as far as thermal opening is concerned. Tunnelling through the film, estimated as in (h), is negligible for an effective mass of 0.2, but for a mass of 0.1 and a triangular loop with a 3 V peak it reaches about 1% of the traps at each peak.

At 25 °C, with the same barrier and attempt rate, $\tau$ is about 4.5 days. Cooling hardly changes the predicted steady imprint in this model, where $P_r$ is held fixed, but it delays its arrival greatly.

## (h) Which neglected effects matter?

Use the example's numbers to judge the assumptions.

**Solution.** The trap charge acts back on the trap level. If only the targets respond, $m$ changes from 0.4999 to 0.4997, because the hyperbolic tangent is saturated. The rates may be more sensitive. Suppose that capture varies as $e^{u_s/2}$ and emission as $e^{-u_s/2}$, where $u_s$ is the signed level shift divided by $kT$, trap charge included. Their sum, the relaxation rate, varies as $\cosh(u_s/2)$. Electrons trapped at $D>\frac12$ reduce $|u_s|$ in the up state and increase it in the down state. The up state then relaxes more slowly.

At the self-consistent value $m=0.390$, the trap charge shifts the level by

$$\frac{1.602\times0.390}{73.49}\ \text{V}=8.5\ \text{mV},$$

which is $0.275\,kT/e$. Since $\cosh(u_s/2)$ is nearly exponential here, $k_-/k_+\approx e^{0.275}=1.32$. Equation (7) gives

$$m\approx\frac{0.75-0.25\times1.32}{0.75+0.25\times1.32}=0.39,$$

as required. The imprint falls to $-8.8$ mV, 22% smaller in magnitude than (6). With five times as many traps $m$ drops to 0.20, where the law predicts 0.50. Where rates depend on the level in this way, what matters is the shift caused by a full trap charge, $\beta=e^2N/[2(C_i+C_f)kT]=0.71$ here, and not the shift at the actual filling. With $k_-/k_+\approx e^{\beta m}$, equation (7) near $D=\frac12$ gives $m\approx(2D-1)/(1+\beta/2)$, which is 26% below the law even though the actual shift is then tiny. At $D=0.99$ the shift is $0.68\,kT$ but $m$ is only 2% below the law. The law (3) holds for all $D$ only if $\beta\ll1$.

With a common $\tau$, misalignment is mild. A level 0.1 eV below the Fermi level at zero polarization changes $m$ to 0.502, and a spin degeneracy of 2 leaves it at 0.500. An offset larger than the shift of 0.27 eV would put both targets on the same side of half filling: about half of the response is lost at that point and about 70% at 0.30 eV. With level-dependent rates, misalignment is severe, because a 0.1 eV offset makes $k_+/k_-\approx e^{0.1/0.03086}\approx26$ before the trap charge acts back. It raises $m$ from 0.39 to 0.95 at $D=0.75$ and leaves $m=0.87$ at $D=\frac12$. A spin degeneracy that doubles the capture rate gives $m=0.60$ at $D=0.75$.

A spread of barriers leaves the mean (3) intact for each group of traps with the same $A$, but it changes the timing. For a Gaussian spread with standard deviation 0.05 eV the ripple is 0.005, still small. After one hour, however, 6% of the initial deviation remains, against $6\times10^{-6}$ for a single $\tau$. The slow traps cause this. About two thirds of the remainder comes from barriers between one and two standard deviations above the mean, where $\tau$ runs from about 25 minutes to about two hours ($e^{0.1/0.03086}\approx26$ times its value at the mean barrier), and a further 28% comes from still higher barriers.

The film field at rest is $-0.27$ MV/cm, opposite to the polarization and below $E_c$. In a 3 V, 100 ns pulse it is 2.6 MV/cm once the polarization has reversed, and up to 3.2 MV/cm before that if the pulse rises faster than the film switches. Both are below a rough breakdown field of 4 MV/cm. The interlayer carries 5.4 MV/cm at rest and 7.6 MV/cm in the pulse. These are severe fields for an oxide, and treating half a nanometre as an ideal dielectric is a weak point of the model. Leakage that reduced its voltage drop would reduce $u$.

Tunnelling through the interlayer takes roughly $2\times10^{-11}$ s for a 1 eV barrier and the free-electron mass. This is far shorter than $\tau$, consistent with opening as the slow step. Reaching equilibrium also requires that a trap stay open much longer than this time, which the model assumes. The interlayer voltage tilts the barrier and makes the tunnelling time $t_t$ about $2.3\times10^{-11}$ s for up and $1.2\times10^{-11}$ s for down polarization. If a trap stays open for a mean time $t_o$, it equilibrates with probability $t_o/(t_o+t_t)$, and the two polarities get unequal rates. By (7), $t_o=2\times10^{-11}$ s gives $m=0.37$ at $D=0.75$ and $m=-0.16$ at $D=\frac12$, and $t_o=10^{-13}$ s gives $m=0.20$ at $D=0.75$. The law is recovered within 1% for $t_o$ of about 1 ns. Tunnelling through the film during the pulses, for a 2 eV barrier, has an estimated rate of $3\times10^{-6}$ of the trap rate for an effective mass of 0.2 electron masses. For a mass of 0.1 the ratio is 0.045. Both ratios use the field after switching. If the film stays at 3.2 MV/cm for a tenth of the pulse they become $9\times10^{-5}$ and 0.29, and for the whole pulse the second reaches 2.5. The path is negligible for the larger mass but not safely so for the smaller one.

A small cell also shows random scatter. Each trap contributes $+1$ or $-1$ with mean $m$, hence with variance $1-m^2$. For $n$ independent traps the standard deviation of their average is $\sqrt{(1-m^2)/n}$. A 100 nm square cell has $n=2000$, which gives 0.019 in $m$ and 0.44 mV in imprint, about 4% of the mean shift.

Set beside real hafnia capacitors, the film thickness, polarization and coercive field are ordinary rough values. The trap density and barrier are model choices, and an imprint of 11 mV is small: shifts of the order of 0.1 V can occur. By (6), reaching that size with this interlayer at $D=0.75$ would need about nine times as many traps. With level-dependent rates the imprint grows more slowly than the trap density: five times as many traps, with $m=0.20$, give only about 22 mV in magnitude. As $N$ grows, $m$ tends to zero and (7) requires $k_-/k_+\to D/(1-D)$, so the imprint saturates near $(kT/e)\ln 3\,(C_i+C_f)/C_i\approx35$ mV and does not reach 0.1 V at $D=0.75$. Real oxide traps also have a spread of relaxation times, which in the example leaves 6% of the initial deviation after an hour. Equal holding times cancel the trap imprint if the two polarities have equal rates and opposite targets; steadiness further requires a period short compared with the relaxation times of nearly all the traps. A share $w$ of traps that follow each reversal adds a ripple of about $2Aw$, so 10% of fast traps give about 0.2 in $m$, and in the example a barrier spread of 0.15 eV gives a ripple of 0.19 at $D=0.75$. The numerical output below lists the main values used here.

## Numbers as computed

```
film thickness: 10 nm
interlayer thickness: 0.5 nm
film relative permittivity: 30
interlayer relative permittivity: 40
remanent polarization: 20 uC/cm2
coercive field: 1 MV/cm
trap density: 2e+13 1/cm2
temperature: 358.15 K
thermal voltage: 30.86 mV
opening barrier: 1.1 eV
attempt rate: 1e+13 1/s
period: 1 s
duty fraction up: 0.75
film capacitance: 2.656 uF/cm2
interlayer capacitance: 70.83 uF/cm2
trap level shift: 0.2721 eV
scaled level shift u: 8.818
target amplitude A: 0.999704
relaxation time tau, 85 C: 301.2 s
relaxation time tau, 25 C: 4.543 days
period/tau: 0.00332
steady m: 0.49985
ripple of m, peak to peak: 0.001245
largest trap charge eN/2: 1.602 uC/cm2
imprint at duty 0.25: 11.306 mV
imprint at duty 0.5: 0.000 mV
imprint at duty 0.75: -11.306 mV
imprint at duty 1.0: -22.612 mV
imprint ripple, peak to peak: 0.02815 mV
upward switching voltage: 0.74384 V
downward switching voltage: -0.76645 V
loop time/tau: 3.32e-06
m at duty 0.5, rates 2:1, A=1: 0.3333
stochastic mean m (u=2): 0.3794
law for that case: 0.3808
m, feedback on target only: 0.49974
m, leaning barrier: 0.3897
m, leaning barrier, 5x traps: 0.1976
m, level offset 0.1 eV: 0.50187
m, spin degeneracy 2: 0.50004
barrier spread (std dev): 0.05 eV
ripple of m with spread: 0.00461
transient left at 1 h, one tau: 6.447e-06
transient left at 1 h, spread: 0.06138
film field at rest: -0.2721 MV/cm
interlayer field at rest: 5.443 MV/cm
write pulse height: 3 V
write pulse length: 100 ns
film field in pulse: 2.619 MV/cm
interlayer field in pulse: 7.612 MV/cm
rough film breakdown field: 4 MV/cm
interlayer tunnel time (1 eV, mass 1): 1.679e-11 s
film tunnel/trap rate (2 eV, mass 0.2): 2.846e-06
film tunnel/trap rate (2 eV, mass 0.1): 0.04468
traps in 100 nm square cell: 2000
cell-to-cell imprint scatter: 0.4381 mV
```
